# The Nearly Fourfold Switch-Off Burst of an Overcoupled Single-Port Cavity: verification in Python

```python
"""
Result under test: a one-port cavity driven on resonance at power P and then
abruptly switched off emits a burst 4*eta^2*P*exp(-kappa*t).
kappa = kappa_e + kappa_i : energy decay rate (port + internal loss)
eta = kappa_e/kappa       : fraction of the decay that goes into the port
Independent road: a ring iterated turn by turn through its coupler.
r = field transmission of the coupler, A = field transmission of one turn,
q = kappa * (round-trip time) = -2*ln(r*A).
"""
import numpy as np
from scipy.constants import c as c_light, h, e, pi
from scipy.signal import lfilter


def ring_output(drive, r, A, phase=0.0):
    """drive[turn, column]; columns never mix, since the ring delay is one turn.
    Columns are separate cases or separate instants within one turn."""
    cross = np.sqrt(1 - r**2)
    turn = A * np.exp(1j * phase)
    inside = np.zeros(drive.shape[1], complex)
    out = np.empty(drive.shape, complex)
    for j, s in enumerate(drive):
        out[j] = r * s + 1j * cross * inside
        inside = turn * (r * inside + 1j * cross * s)
    return out


# ---------- tests in the high-finesse limit, several couplings ----------
q = 1e-3
eta_set = np.array([1.0, 0.9, 0.7, 0.5, 0.3])
r_set = np.exp(-eta_set * q / 2)
A_set = np.exp(-(1 - eta_set) * q / 2)
n_on, n_off = 40000, 30000
drive = np.ones((n_on + n_off, eta_set.size))
drive[n_on:] = 0
power = abs(ring_output(drive, r_set, A_set))**2
steady, burst = power[n_on - 1], power[n_on]
burst_energy = power[n_on:].sum(axis=0) * q      # in units P/kappa
charge_deficit = (1 - power[:n_on, 0]).sum() * q  # lossless case
# tolerances: the rate equation neglects terms of relative order q
assert np.allclose(steady, (2 * eta_set - 1)**2, atol=2e-3)
assert np.allclose(burst, 4 * eta_set**2, atol=3e-3)
assert np.allclose(burst_energy, 4 * eta_set**2, atol=5e-3)
assert abs(charge_deficit - 4) < 5e-3
n_later = 1000
assert np.allclose(power[n_on + n_later] / burst, np.exp(-q * n_later), rtol=1e-6)

# sign flip instead of switch-off: prompt and leaked waves now add
drive = np.ones((n_on + 1, eta_set.size))
drive[n_on] = -1
flip = abs(ring_output(drive, r_set, A_set)[n_on])**2
assert np.allclose(flip, (1 + 2 * eta_set)**2, atol=1e-2)

# detuned drive, x = 2*delta/kappa
x_set = np.array([0.3, 0.8, 1.0, 2.0, 0.5])
drive[n_on] = 0
detuned = abs(ring_output(drive, r_set, A_set, x_set * q / 2)[n_on])**2
assert np.allclose(detuned, 4 * eta_set**2 / (1 + x_set**2), atol=3e-3)


def ramp_peak(eta, tau):
    """Peak power factor for a linear amplitude fall, tau = kappa*T_fall/2."""
    x = np.minimum(tau, np.log(2 * eta / (2 * eta - 1)))
    return ((2*eta - 1) * (1 - x/tau) + 2*eta * (1 - np.exp(-x)) / tau)**2


ramp_turns = np.array([100, 500, 1200, 4000])
steps = np.arange(n_on + 6000)[:, None] - n_on
drive = np.clip(1 - steps / ramp_turns, 0, 1)
ramped = abs(ring_output(drive, r_set[1], A_set[1])[n_on:])**2
assert np.allclose(ramped.max(axis=0), ramp_peak(0.9, q * ramp_turns / 2), atol=5e-3)

# ---------- worked example: silicon nitride ring, rough typical values ----------
wavelength, radius, n_group = 1550e-9, 100e-6, 2.1
loss_dB_cm, coupling, P_in = 0.05, 0.02, 1e-4
omega = 2 * pi * c_light / wavelength
length = 2 * pi * radius
T_turn = n_group * length / c_light
alpha = loss_dB_cm * 100 * np.log(10) / 10
r, A = np.sqrt(1 - coupling), np.exp(-alpha * length / 2)
kappa_e, kappa_i = -2 * np.log(r) / T_turn, alpha * c_light / n_group
kappa = kappa_e + kappa_i
eta = kappa_e / kappa
ideal = 4 * eta**2
ring_formula = (A * (1 - r**2) / (1 - A * r))**2
first_order = ideal * (1 - kappa * T_turn / 2)
assert abs(ring_formula / first_order - 1) < 1e-3

m, turns_on, turns_off = 20, 2500, 600
dt = T_turn / m
time = (np.arange((turns_on + turns_off) * m) - turns_on * m) * dt


def example_trace(fall, residual):
    s = residual + (1 - residual) * np.clip(1 - time / fall, 0, 1)
    return abs(ring_output(s.reshape(-1, m), r, A).ravel())**2


after = time > 0.5 * dt
abrupt = example_trace(1e-6 * dt, 0.0)
assert abs(abrupt[after].max() / ring_formula - 1) < 1e-6
duration = np.log(ideal) / kappa
duration_ring = (abrupt[after] > 1).sum() * dt
assert abs(duration - duration_ring) < 1.5 * T_turn   # staircase resolution

fall, extinction_dB, detector_GHz = 20e-12, 30.0, 50.0
residual = 10**(-extinction_dB / 20)
slow = example_trace(fall, 0.0)[after].max()
slow_formula = ramp_peak(eta, kappa * fall / 2)
assert abs(slow / slow_formula - 1) < 0.02   # finite round-trip time, order q
real_switch = example_trace(fall, residual)
weight = 1 - np.exp(-dt * 2 * pi * detector_GHz * 1e9)
detected = lfilter([weight], [1, weight - 1], real_switch)

stored = 4 * eta * P_in / kappa
P_circ = P_in * A**2 * coupling / (1 - A * r)**2
assert abs(P_circ * T_turn / stored - 1) < 0.03   # order q
energy_out = abrupt[after].sum() * dt * P_in
assert abs(energy_out / (eta * stored) - 1) < 0.03

# backscattering: two counter-propagating modes coupled at rate beta
beta = 2 * pi * 50e6
matrix = np.array([[kappa / 2, -1j * beta], [-1j * beta, kappa / 2]])
modes = np.linalg.solve(matrix, np.array([np.sqrt(kappa_e), 0]))
back_factor = kappa_e * abs(modes[0])**2 / ideal
y = 2 * beta / kappa
assert abs(back_factor - 1 / (1 + y**2)**2) < 1e-9

# resonance shifts, each in units of the half linewidth kappa/2
n2, area, dn_dT, R_thermal, drift = 2.4e-19, 1e-12, 2.5e-5, 1000.0, 0.1
x_kerr = omega * n2 * P_circ / (area * n_group) / (kappa / 2)
P_lost = kappa_i * stored
heating = R_thermal * P_lost
shift_per_K = omega * dn_dT / n_group / (kappa / 2)
x_heat, x_drift = shift_per_K * heating, shift_per_K * drift

print("High-finesse ring, kappa*T = %.4f; powers in units of P" % q)
for row in zip(eta_set, steady, burst, flip):
    print("eta %.1f: steady %.3f, burst %.3f, after sign flip %.3f" % row)
print("lossless charging deficit: %.3f P/kappa" % charge_deficit)
print("lossless burst energy: %.3f P/kappa" % burst_energy[0])
for n, p in zip(ramp_turns, ramped.max(axis=0)):
    print("eta 0.9, fall tau = %.2f: peak %.3f P" % (q * n / 2, p))
print("EXAMPLE: wavelength %.0f nm, radius %.0f um" % (wavelength*1e9, radius*1e6))
print("group index %.1f, loss %.2f dB/cm" % (n_group, loss_dB_cm))
print("power coupling %.3f, input %.3f mW" % (coupling, P_in * 1e3))
print("round-trip time: %.2f ps" % (T_turn * 1e12))
print("free spectral range: %.1f GHz" % (1e-9 / T_turn))
print("kappa_e: %.3f 1/ns" % (kappa_e * 1e-9))
print("kappa_i: %.3f 1/ns" % (kappa_i * 1e-9))
print("kappa: %.3f 1/ns" % (kappa * 1e-9))
print("linewidth kappa/2pi: %.0f MHz" % (kappa / (2 * pi) * 1e-6))
print("amplitude lifetime 2/kappa: %.0f ps" % (2e12 / kappa))
print("loaded Q: %.3g, finesse: %.0f" % (omega / kappa, 2 * pi / (kappa * T_turn)))
print("eta: %.4f" % eta)
print("steady output (2 eta - 1)^2: %.3f P" % (2 * eta - 1)**2)
print("ideal burst 4 eta^2: %.3f P = %.3f mW" % (ideal, ideal * P_in * 1e3))
print("burst of the turn-by-turn ring: %.3f P" % abrupt[after].max())
print("time above input power, formula: %.0f ps" % (duration * 1e12))
print("time above input power, ring: %.0f ps" % (duration_ring * 1e12))
print("stored energy: %.1f fJ" % (stored * 1e15))
print("burst energy eta*U: %.1f fJ" % (eta * stored * 1e15))
print("burst energy, ring sum: %.1f fJ" % (energy_out * 1e15))
print("circulating power: %.1f mW" % (P_circ * 1e3))
print("NEGLECTED EFFECTS")
print("fall time %.0f ps: tau = %.4f" % (fall * 1e12, kappa * fall / 2))
print("peak with this fall, formula: %.3f P" % slow_formula)
print("peak with this fall, ring: %.3f P" % slow)
print("and %.0f dB extinction: %.3f P" % (extinction_dB, real_switch[after].max()))
print("and %.0f GHz detector: %.3f P" % (detector_GHz, detected[after].max()))
print("backscatter beta/2pi %.0f MHz: factor %.3f" % (beta/(2*pi)*1e-6, back_factor))
print("Kerr n2 %.1e m2/W, mode area %.1f um2" % (n2, area * 1e12))
print("Kerr shift / half linewidth: %.4f" % x_kerr)
print("power lost inside: %.1f uW" % (P_lost * 1e6))
print("heating at %.0f K/W, all absorbed: %.4f K" % (R_thermal, heating))
print("heating shift / half linewidth: %.3f" % x_heat)
print("index slope %.1e 1/K, ambient drift %.1f K" % (dn_dT, drift))
print("drift shift / half linewidth: %.3f" % x_drift)
print("burst factor left after drift: %.3f" % (1 / (1 + x_drift**2)))
print("photon energy: %.3f eV" % (h * c_light / wavelength / e))
print("all good")
```

Output:

```
High-finesse ring, kappa*T = 0.0010; powers in units of P
eta 1.0: steady 1.000, burst 3.998, after sign flip 8.994
eta 0.9: steady 0.640, burst 3.238, after sign flip 7.835
eta 0.7: steady 0.160, burst 1.959, after sign flip 5.757
eta 0.5: steady 0.000, burst 1.000, after sign flip 3.998
eta 0.3: steady 0.160, burst 0.360, after sign flip 2.559
lossless charging deficit: 4.000 P/kappa
lossless burst energy: 4.000 P/kappa
eta 0.9, fall tau = 0.05: peak 3.083 P
eta 0.9, fall tau = 0.25: peak 2.536 P
eta 0.9, fall tau = 0.60: peak 1.832 P
eta 0.9, fall tau = 2.00: peak 0.952 P
EXAMPLE: wavelength 1550 nm, radius 100 um
group index 2.1, loss 0.05 dB/cm
power coupling 0.020, input 0.100 mW
round-trip time: 4.40 ps
free spectral range: 227.2 GHz
kappa_e: 4.590 1/ns
kappa_i: 0.164 1/ns
kappa: 4.755 1/ns
linewidth kappa/2pi: 757 MHz
amplitude lifetime 2/kappa: 421 ps
loaded Q: 2.56e+05, finesse: 300
eta: 0.9654
steady output (2 eta - 1)^2: 0.867 P
ideal burst 4 eta^2: 3.728 P = 0.373 mW
burst of the turn-by-turn ring: 3.690 P
time above input power, formula: 277 ps
time above input power, ring: 277 ps
stored energy: 81.2 fJ
burst energy eta*U: 78.4 fJ
burst energy, ring sum: 78.4 fJ
circulating power: 18.4 mW
NEGLECTED EFFECTS
fall time 20 ps: tau = 0.0475
peak with this fall, formula: 3.556 P
peak with this fall, ring: 3.553 P
and 30 dB extinction: 3.441 P
and 50 GHz detector: 3.324 P
backscatter beta/2pi 50 MHz: factor 0.966
Kerr n2 2.4e-19 m2/W, mode area 1.0 um2
Kerr shift / half linewidth: 0.0011
power lost inside: 13.3 uW
heating at 1000 K/W, all absorbed: 0.0133 K
heating shift / half linewidth: 0.081
index slope 2.5e-05 1/K, ambient drift 0.1 K
drift shift / half linewidth: 0.609
burst factor left after drift: 0.730
photon energy: 0.800 eV
all good
```
